# Grading a contact for uniform injection beneath an ideal metal: a program that tests the result

```python
# Result under test: beneath an equipotential metal, injection from a layer of
# sheet resistance R_s is uniform when the contact resistivity is
#     rho(s) = rho_min + R_s*s**2/2,   s = distance from the open far edge.
# Current I_in enters at the front edge s = L. Width W, layer thickness t.
# V = layer potential relative to metal, J = interface current density.
# Lengths are in cm, resistivities in ohm cm2, unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, kron, identity, bmat
from scipy.sparse.linalg import spsolve

R_s, rho_min = 100.0, 1e-8
L, W, t = 200e-7, 1e-4, 30e-7
I_in, temperature = 1e-3, 300.0
R_metal = 5.0                 # ohm/sq, rough silicide film
mobility = 100.0              # cm2/Vs, high: Si has about 50-60 at 2e20 cm^-3
mass_ratio, eps_ratio = 0.3, 11.7
barrier = 0.6                 # eV, rough
J_mean = I_in / (W * L)
L_T = np.sqrt(rho_min / R_s)
N = 2000


def distance_from_far_edge(n, length):
    return length * (1 - (np.arange(n) + 0.5) / n)


def graded(s, sheet=R_s):
    return rho_min + sheet * s**2 / 2


def chain(n):
    """Graph Laplacian of n nodes in a row with open ends."""
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    side = -np.ones(n - 1)
    return diags([side, main, side], [-1, 0, 1], format="csc")


def ladder(rho, sheet=R_s, length=L):
    """Resistor ladder: returns node voltages, J and front-edge voltage."""
    n = len(rho)
    h = length / n
    matrix = chain(n) * (W / (sheet * h)) + diags(W * h / rho)
    source = np.zeros(n)
    source[0] = I_in
    V = spsolve(matrix.tocsc(), source)
    return V, V / rho, V[0] + I_in * sheet * h / (2 * W)


def unevenness(J):
    return np.max(np.abs(J / np.mean(J) - 1))


# Forward problem: does the quadratic profile give even injection?
s = distance_from_far_edge(N, L)
rho_quadratic = graded(s)
V, J, V_front = ladder(rho_quadratic)
uneven_graded = unevenness(J)
assert uneven_graded < 1e-6
assert abs(np.mean(J) / J_mean - 1) < 1e-6
R_graded = V_front / I_in
R_formula = rho_min / (W * L) + R_s * L / (2 * W)
assert abs(R_graded / R_formula - 1) < 1e-5

# Inverse problem: adjust resistivity until injection is even.
rng = np.random.default_rng(4)
inverse_error = 0.0
for start in (np.full(N, rho_min), rho_min * rng.uniform(0.5, 5.0, N)):
    rho_found = start.copy()
    for _ in range(50):
        V_trial = ladder(rho_found)[0]
        rho_found = rho_min * V_trial / V_trial[-1]
    assert unevenness(ladder(rho_found)[1]) < 1e-6
    inverse_error = max(inverse_error,
                        np.max(np.abs(rho_found / rho_quadratic - 1)))
assert inverse_error < 1e-5

# A linear ramp between the same end values must not do the job.
rho_front = graded(L)
J_linear = ladder(rho_min + (rho_front - rho_min) * s / L)[1]
uneven_linear = unevenness(J_linear)
assert uneven_linear > 0.05

# Dissipation from ladder currents and voltages.
h = L / N
I_faces = I_in - np.cumsum(J * W * h)[:-1]
P_layer = R_s * h / W * (np.sum(I_faces**2) + I_in**2 / 2)
P_interface = np.sum(V * J) * W * h
assert abs(P_layer / (I_in**2 * R_s * L / (3 * W)) - 1) < 1e-5
P_interface_formula = I_in**2 * (rho_min / (W * L) + R_s * L / (6 * W))
assert abs(P_interface / P_interface_formula - 1) < 1e-5

# Constant contact with the far-edge resistivity everywhere.
V_c, J_c, V_c_front = ladder(np.full(N, rho_min))
R_constant = V_c_front / I_in
J_c_front = 1.5 * J_c[0] - 0.5 * J_c[1]
ratio_constant = J_c_front / J_c[-1]
peak_constant = J_c_front / J_mean
assert abs(R_constant * W / np.sqrt(R_s * rho_min) * np.tanh(L / L_T) - 1) < 1e-5
assert abs(ratio_constant / np.cosh(L / L_T) - 1) < 1e-5
assert abs(peak_constant * np.tanh(L / L_T) * L_T / L - 1) < 1e-5
assert R_constant < R_graded


# Length of least resistance for the graded contact.
def graded_resistance(length):
    profile = graded(distance_from_far_edge(N, length))
    return ladder(profile, length=length)[2] / I_in


best = minimize_scalar(lambda q: graded_resistance(q * L_T),
                       bounds=(0.4, 4.0), method="bounded",
                       options={"xatol": 1e-5})
L_best, R_best = best.x * L_T, best.fun
assert abs(best.x / np.sqrt(2) - 1) < 2e-3      # flat minimum
assert abs(R_best * W / np.sqrt(2 * R_s * rho_min) - 1) < 1e-5


# Layer of finite thickness: two-dimensional conduction.
def thick_layer(cell, access):
    nx_access, nx_contact = round(access / cell), round(L / cell)
    nx, nz = nx_access + nx_contact, round(t / cell)
    bulk = R_s * t
    series = (graded(distance_from_far_edge(nx_contact, L))
              + bulk * cell / 2)
    to_metal = np.zeros((nx, nz))
    to_metal[nx_access:, -1] = W * cell / series
    matrix = (kron(chain(nx), identity(nz))
              + kron(identity(nx), chain(nz))) * (W / bulk)
    matrix = matrix + diags(to_metal.ravel())
    source = np.zeros((nx, nz))
    source[0, :] = I_in / nz
    phi = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, nz)
    J_top = phi[nx_access:, -1] / series
    resistance = (np.mean(phi[0]) / I_in + R_s * cell / (2 * W)
                  - R_s * access / W)
    return J_top, resistance


J_even_entry, R_even_entry = thick_layer(1e-7, 0.0)
extra_even_entry = R_even_entry - R_formula
assert unevenness(J_even_entry) < 1e-6
assert abs(extra_even_entry / (R_s * t**2 / (3 * W * L)) - 1) < 0.01
J_coarse, R_coarse = thick_layer(1e-7, 100e-7)
J_fine, R_fine = thick_layer(0.5e-7, 100e-7)
uneven_coarse, uneven_2d = unevenness(J_coarse), unevenness(J_fine)
# The first cell centre moves towards the corner when the grid is refined.
assert abs(uneven_coarse - uneven_2d) < 0.002
assert abs(R_coarse - R_fine) < 0.02


# Metal of finite sheet resistance, grounded at one end.
def resistive_metal(rho, lead):
    n = len(rho)
    cell = L / n
    contact = diags(W * cell / rho)
    ground = np.zeros(n)
    ground[-1 if lead == "far" else 0] = 2 * W / (R_metal * cell)
    layer = chain(n) * (W / (R_s * cell)) + contact
    metal = chain(n) * (W / (R_metal * cell)) + contact + diags(ground)
    matrix = bmat([[layer, -contact], [-contact, metal]], format="csc")
    source = np.zeros(2 * n)
    source[0] = I_in
    potential = spsolve(matrix, source)
    return (potential[:n] - potential[n:]) / rho


s_m = distance_from_far_edge(500, L)
uneven_metal_far = unevenness(resistive_metal(graded(s_m), "far"))
uneven_metal_front = unevenness(resistive_metal(graded(s_m), "front"))
rho_far_lead = graded(s_m, R_s + R_metal) - R_metal * L * s_m
assert np.min(rho_far_lead) > 0
assert unevenness(resistive_metal(rho_far_lead, "far")) < 1e-6
assert unevenness(resistive_metal(graded(s_m, R_s + R_metal), "front")) < 1e-6

# Doping, tunnelling energy and depletion width (SI inside this block).
density_cm3 = 1 / (const.e * mobility * R_s * t)
density = density_cm3 * 1e6
mass, eps = mass_ratio * const.m_e, eps_ratio * const.epsilon_0
E00 = const.hbar / 2 * np.sqrt(density / (mass * eps))       # in eV
depletion = np.sqrt(2 * eps * barrier / (const.e * density))  # in m
wkb_exponent = quad(lambda u: 2 * depletion / const.hbar * np.sqrt(
    2 * mass * const.e * barrier * (1 - u)**2), 0, 1)[0]
assert abs(wkb_exponent * E00 / barrier - 1) < 1e-8
barrier_change = E00 * np.log(rho_front / rho_min)
kT = const.k * temperature / const.e

# Depletion thins the conducting layer beneath the metal.
R_s_depleted = R_s / (1 - depletion * 100 / t)
uneven_depletion = unevenness(ladder(rho_quadratic, R_s_depleted)[1])

# Sensitivity to a nonlinear contact: J = (E00/rho)*(exp(V/E00) - 1).
# This is the forward-bias form. Current from an n-type layer into the metal
# is reverse bias, where tunnelling gives a weaker effect, roughly 1 %.
V_nl = V.copy()
for _ in range(60):
    rho_effective = rho_quadratic * (V_nl / E00) / np.expm1(V_nl / E00)
    V_old = V_nl
    V_nl, J_nl, _front = ladder(rho_effective)
assert np.max(np.abs(V_nl / V_old - 1)) < 1e-7
uneven_nonlinear = unevenness(J_nl)
drift_velocity = I_in / (W * t * const.e * density_cm3)

print(f"Layer sheet resistance R_s: {R_s:.0f} ohm/sq")
print(f"Far-edge contact resistivity: {rho_min:.2e} ohm cm2")
print(f"Contact length L: {L*1e7:.0f} nm")
print(f"Contact width W: {W*1e4:.1f} um")
print(f"Layer thickness t: {t*1e7:.0f} nm")
print(f"Current: {I_in*1e3:.1f} mA")
print(f"Temperature: {temperature:.0f} K")
print(f"Transfer length L_T: {L_T*1e7:.1f} nm")
print(f"Mean injection density: {J_mean:.2e} A/cm2")
s_table = np.array([0, 50, 100, 150, 200]) * 1e-7
s_all = np.concatenate(([0.0], s[::-1], [L]))
V_all = np.concatenate(([V[-1]], V[::-1], [V_front]))
for s_point in s_table:
    print(f"s = {s_point*1e7:.0f} nm: rho = {graded(s_point):.3e} ohm cm2, "
          f"V = {np.interp(s_point, s_all, V_all)*1e3:.2f} mV")
print(f"Front/far resistivity ratio: {rho_front/rho_min:.3f}")
print(f"Ladder unevenness, quadratic profile: {uneven_graded:.1e}")
print(f"Inverse design, largest relative difference: {inverse_error:.1e}")
print(f"Unevenness, linear ramp: {uneven_linear*100:.1f} %")
print(f"Graded contact resistance: {R_graded:.3f} ohm")
print(f"Constant contact resistance: {R_constant:.3f} ohm")
print(f"Resistance ratio graded/constant: {R_graded/R_constant:.3f}")
print(f"Constant contact, front/far injection: {ratio_constant:.3f}")
print(f"Constant contact, peak/mean injection: {peak_constant:.3f}")
print(f"Power in layer: {P_layer*1e6:.3f} uW")
print(f"Power at interface: {P_interface*1e6:.3f} uW")
print(f"Best graded length: {L_best*1e7:.1f} nm")
print(f"Resistance at best length: {R_best:.3f} ohm")
print(f"Thickness effect, even entry: {extra_even_entry:.3f} ohm")
print(f"Thickness effect, access region: {R_fine-R_formula:.3f} ohm")
print(f"2D unevenness, 1 nm grid: {uneven_coarse*100:.2f} %")
print(f"2D unevenness, 0.5 nm grid: {uneven_2d*100:.2f} %")
print(f"Metal sheet resistance: {R_metal:.1f} ohm/sq")
print(f"Unevenness, metal lead at far edge: {uneven_metal_far*100:.2f} %")
print(f"Unevenness, metal lead at front: {uneven_metal_front*100:.2f} %")
print(f"Assumed mobility: {mobility:.0f} cm2/Vs")
print(f"Implied electron density: {density_cm3:.2e} cm^-3")
print(f"Rough tunnelling mass: {mass_ratio:.1f} electron masses")
print(f"Relative permittivity: {eps_ratio:.1f}")
print(f"Rough barrier: {barrier:.1f} eV")
print(f"Tunnelling energy E00: {E00*1e3:.0f} meV")
print(f"Thermal energy kT: {kT*1e3:.1f} meV")
print(f"Barrier change for the grading: {barrier_change:.3f} eV")
print(f"Depletion width: {depletion*1e9:.2f} nm")
print(f"Sheet resistance with depletion: {R_s_depleted:.1f} ohm/sq")
print(f"Unevenness from depletion: {uneven_depletion*100:.2f} %")
print(f"Unevenness, forward-bias exponential law: {uneven_nonlinear*100:.2f} %")
print(f"Drift velocity at front: {drift_velocity:.2e} cm/s")
print("finished without a failed check")
```

Running it gives:

```
Layer sheet resistance R_s: 100 ohm/sq
Far-edge contact resistivity: 1.00e-08 ohm cm2
Contact length L: 200 nm
Contact width W: 1.0 um
Layer thickness t: 30 nm
Current: 1.0 mA
Temperature: 300 K
Transfer length L_T: 100.0 nm
Mean injection density: 5.00e+05 A/cm2
s = 0 nm: rho = 1.000e-08 ohm cm2, V = 5.00 mV
s = 50 nm: rho = 1.125e-08 ohm cm2, V = 5.63 mV
s = 100 nm: rho = 1.500e-08 ohm cm2, V = 7.50 mV
s = 150 nm: rho = 2.125e-08 ohm cm2, V = 10.63 mV
s = 200 nm: rho = 3.000e-08 ohm cm2, V = 15.00 mV
Front/far resistivity ratio: 3.000
Ladder unevenness, quadratic profile: 2.5e-12
Inverse design, largest relative difference: 1.2e-07
Unevenness, linear ramp: 30.0 %
Graded contact resistance: 15.000 ohm
Constant contact resistance: 10.373 ohm
Resistance ratio graded/constant: 1.446
Constant contact, front/far injection: 3.762
Constant contact, peak/mean injection: 2.075
Power in layer: 6.667 uW
Power at interface: 8.333 uW
Best graded length: 141.4 nm
Resistance at best length: 14.142 ohm
Thickness effect, even entry: 0.150 ohm
Thickness effect, access region: 0.147 ohm
2D unevenness, 1 nm grid: 0.41 %
2D unevenness, 0.5 nm grid: 0.44 %
Metal sheet resistance: 5.0 ohm/sq
Unevenness, metal lead at far edge: 4.87 %
Unevenness, metal lead at front: 2.21 %
Assumed mobility: 100 cm2/Vs
Implied electron density: 2.08e+20 cm^-3
Rough tunnelling mass: 0.3 electron masses
Relative permittivity: 11.7
Rough barrier: 0.6 eV
Tunnelling energy E00: 143 meV
Thermal energy kT: 25.9 meV
Barrier change for the grading: 0.157 eV
Depletion width: 1.93 nm
Sheet resistance with depletion: 106.9 ohm/sq
Unevenness from depletion: 3.03 %
Unevenness, forward-bias exponential law: 3.46 %
Drift velocity at front: 1.00e+05 cm/s
finished without a failed check
```
